# The five-halves area law for collisional rf sheaths and self-bias: a program that tests the result

```python
"""
Result under test: two collisional capacitive rf sheaths in series, with equal
ion mean free path and equal edge density and speed, have mean voltages obeying
    V_a / V_b = (A_b / A_a)**(5/2).
Symbols: A electrode area, J rf current density amplitude, Ji ion current
density, lam ion mean free path, s maximum sheath width, V mean sheath voltage,
V1 fundamental rf voltage amplitude, E0 = J/(omega*eps0), M ion mass.
The sheath solver samples the field in time; the formulas use phase integrals.
SI units inside the program; engineering units in the printed output.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid

e, eps0, me, kB = const.e, const.epsilon_0, const.m_e, const.k

# Inputs: rough typical values for an argon etching discharge
pressure_mTorr = 100.0
gas_temperature = 300.0
ion_cross_section = 1.0e-18
M = 39.95 * const.atomic_mass
Te = 3.0
edge_density = 5.0e15
frequency = 13.56e6
current = 2.2
area_a, area_b = 200e-4, 300e-4
bulk_length = 0.04
electron_collision_coefficient = 1.0e-13

omega = 2 * np.pi * frequency
gas_density = pressure_mTorr * 1e-3 * const.torr / (kB * gas_temperature)
lam = 1 / (gas_density * ion_cross_section)
u_edge = np.sqrt(e * Te / M)
Ji = e * edge_density * u_edge
Ja, Jb = current / area_a, current / area_b


# Phase integrals of the derived formulas
def h(p):
    return max(np.sin(p) - p * np.cos(p), 0.0)


S = quad(lambda p: np.sqrt(h(p)) * np.sin(p), 0, np.pi)[0]
P = quad(lambda p: h(p)**1.5 * np.sin(p), 0, np.pi)[0]
R = quad(lambda p: np.sqrt(h(p)) * np.sin(p)
         * (p - np.sin(p) * np.cos(p)), 0, np.pi)[0]
K = S / np.pi * (np.pi * S / P)**1.5
mean_coefficient = np.pi * S / P
rf_coefficient = np.pi * S / R


def formula(J, ion_current=Ji, path=lam):
    """Sheath width and mean voltage from the derived closed forms."""
    E0 = J / (omega * eps0)
    root = np.sqrt(2 * e * path / M)
    width = S / np.pi * eps0 * root * E0**1.5 / ion_current
    voltage = P / np.pi**2 * eps0 * root * E0**2.5 / ion_current
    return width, voltage


def solve_sheath(J, ion_current=Ji, path=lam, model="drift", entry=0.0):
    """Solve by time sampling. Returns width, mean voltage, V1.
    drift: local drift speed; floor: drift speed but at least entry speed;
    inertia: momentum equation with friction, at least entry speed."""
    n_x, n_t = 1500, 720
    phase = np.linspace(0, np.pi, n_x + 1)
    time_phase = 2 * np.pi * (np.arange(n_t) + 0.5) / n_t
    charge = J / omega * (1 - np.cos(phase))
    swept = J / omega * (1 - np.cos(time_phase))
    field = np.clip(charge[:, None] - swept[None, :], 0, None) / eps0
    mean_field = field.mean(axis=1)
    drift_squared = 2 * e * path * mean_field / (np.pi * M)
    if model == "drift":
        speed = np.sqrt(drift_squared)
    elif model == "floor":
        speed = np.maximum(np.sqrt(drift_squared), entry)
    else:
        speed = np.empty(n_x + 1)
        speed[0] = entry
        for k in range(n_x):
            target = 0.5 * (drift_squared[k] + drift_squared[k + 1])
            old = speed[k]
            new = old
            for _ in range(4):
                dx = 0.5 * (old + new) * (charge[k + 1] - charge[k]) / ion_current
                gain = -np.expm1(-np.pi * dx / path)
                new = np.sqrt(max(old**2 + (target - old**2) * gain, entry**2))
            speed[k + 1] = new
    x = cumulative_trapezoid(speed, charge, initial=0) / ion_current
    voltage = trapezoid(field, x, axis=0)
    return x[-1], voltage.mean(), 2 * np.mean(voltage * np.cos(time_phase))


def exponent(v_small_area, v_large_area):
    return np.log(v_small_area / v_large_area) / np.log(area_b / area_a)


def close(a, b, tolerance):
    return abs(a / b - 1) < tolerance


# Drift speed: random exponential free paths, each started from rest
s_a, V_a = formula(Ja)
s_b, V_b = formula(Jb)
rng = np.random.default_rng(1)
paths = rng.exponential(lam, 1_000_000)
test_field = V_a / s_a
times = np.sqrt(2 * paths * M / (e * test_field))
drift_mc = paths.mean() / times.mean()
drift_formula = np.sqrt(2 * e * lam * test_field / (np.pi * M))
assert close(drift_mc, drift_formula, 5e-3)

# Width, voltage, sheath law and displacement current against the solver
# (2e-3 covers the finite time and space sampling)
num_a, num_b = solve_sheath(Ja), solve_sheath(Jb)
for J, num, ref in ((Ja, num_a, (s_a, V_a)), (Jb, num_b, (s_b, V_b))):
    width, mean_v, rf_v = num
    assert close(width, ref[0], 2e-3) and close(mean_v, ref[1], 2e-3)
    law = K * eps0 * np.sqrt(2 * e * lam / M) * mean_v**1.5 / width**2.5
    assert close(law, Ji, 5e-3)
    assert close(mean_coefficient * omega * eps0 * mean_v / width, J, 2e-3)
    assert close(rf_coefficient * omega * eps0 * rf_v / width, J, 2e-3)

# Area exponent of the mean and of the fundamental voltage
areas = np.array([100, 200, 300, 600]) * 1e-4
scan = np.array([solve_sheath(current / A)[1:] for A in areas])
slope_mean = -np.polyfit(np.log(areas), np.log(scan[:, 0]), 1)[0]
slope_rf = -np.polyfit(np.log(areas), np.log(scan[:, 1]), 1)[0]
assert abs(slope_mean - 2.5) < 1e-3 and abs(slope_rf - 2.5) < 1e-3

# Momentum equation: short and long mean free path, negligible entry speed
short = [solve_sheath(J, path=1e-7, model="inertia", entry=1.0)[1]
         for J in (Ja, Jb)]
long = [solve_sheath(J, path=1e3, model="inertia", entry=1.0)[1]
        for J in (Ja, Jb)]
exp_short, exp_long = exponent(*short), exponent(*long)
assert abs(exp_short - 2.5) < 0.02
assert abs(exp_long - 4.0) < 0.02

# Dependence on edge density and mean free path at electrode b
V_b_thin = solve_sheath(Jb, ion_current=0.8 * Ji)[1]
V_b_path = solve_sheath(Jb, path=1.1 * lam)[1]
assert close(V_b_thin, V_b / 0.8, 2e-3)
assert close(V_b_path, V_b * np.sqrt(1.1), 2e-3)

# Sizes of neglected effects for the example
floor_a = solve_sheath(Ja, model="floor", entry=u_edge)
floor_b = solve_sheath(Jb, model="floor", entry=u_edge)
full_a = solve_sheath(Ja, model="inertia", entry=u_edge)
full_b = solve_sheath(Jb, model="inertia", entry=u_edge)
floating = 0.5 * Te * np.log(M / (2 * np.pi * me))
debye = np.sqrt(eps0 * Te / (e * edge_density))
omega_pi = np.sqrt(edge_density * e**2 / (eps0 * M))
nu_e = gas_density * electron_collision_coefficient
bulk_voltage = (Ja * me * np.hypot(nu_e, omega) * bulk_length
                / (e**2 * edge_density))
E0_a, E0_b = Ja / (omega * eps0), Jb / (omega * eps0)
wall_speed_a = np.sqrt(2 * e * lam * E0_a / (np.pi * M))
wall_speed_b = np.sqrt(2 * e * lam * E0_b / (np.pi * M))


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Pressure", pressure_mTorr, 0, "mTorr")
show("Gas temperature", gas_temperature, 0, "K")
print(f"Ion collision cross-section: {ion_cross_section*1e4:.1e} cm2")
show("Ion mass", M / const.atomic_mass, 2, "u")
show("Electron temperature", Te, 1, "eV")
print(f"Edge density: {edge_density*1e-6:.1e} cm-3")
show("Frequency", frequency / 1e6, 2, "MHz")
show("Rf current amplitude", current, 1, "A")
print(f"Areas a, b: {area_a*1e4:.0f}, {area_b*1e4:.0f} cm2")
print(f"Gas density: {gas_density*1e-6:.3e} cm-3")
show("Ion mean free path", lam * 1e3, 3, "mm")
show("Edge (Bohm) speed", u_edge / 1e3, 2, "km/s")
show("Ion current density", Ji * 0.1, 4, "mA/cm2")
print(f"Rf current density a, b: {Ja*0.1:.2f}, {Jb*0.1:.2f} mA/cm2")
print(f"Field amplitude E0 a, b: {E0_a/1e5:.3f}, {E0_b/1e5:.3f} kV/cm")
print(f"Integrals S, P, R: {S:.4f}, {P:.4f}, {R:.4f}")
show("Sheath-law coefficient K", K, 4)
show("Current coefficient, mean voltage", mean_coefficient, 4)
show("Current coefficient, rf voltage", rf_coefficient, 4)
print(f"Drift speed Monte Carlo, formula: {drift_mc/1e3:.3f}, "
      f"{drift_formula/1e3:.3f} km/s")
print(f"Sheath width a, b (formula): {s_a*1e3:.3f}, {s_b*1e3:.3f} mm")
print(f"Sheath width a, b (solver): {num_a[0]*1e3:.3f}, {num_b[0]*1e3:.3f} mm")
print(f"Mean voltage a, b (formula): {V_a:.1f}, {V_b:.1f} V")
print(f"Mean voltage a, b (solver): {num_a[1]:.1f}, {num_b[1]:.1f} V")
print(f"Rf amplitude V1 a, b (solver): {num_a[2]:.1f}, {num_b[2]:.1f} V")
show("Area ratio b/a", area_b / area_a, 2)
show("Voltage ratio a/b (solver)", num_a[1] / num_b[1], 3)
show("Area ratio to the power 5/2", (area_b / area_a)**2.5, 3)
show("Self-bias of electrode a", V_b - V_a, 1, "V")
show("Area exponent, mean voltage", slope_mean, 4)
show("Area exponent, rf voltage", slope_rf, 4)
show("Exponent, momentum equation, short path", exp_short, 3)
show("Exponent, momentum equation, long path", exp_long, 3)
print(f"Width / mean free path a, b: {s_a/lam:.1f}, {s_b/lam:.1f}")
print(f"Drift speed at electrode a, b: {wall_speed_a/1e3:.2f}, "
      f"{wall_speed_b/1e3:.2f} km/s")
print(f"With entry speed, V a, b: {floor_a[1]:.1f}, {floor_b[1]:.1f} V")
show("With entry speed, exponent", exponent(floor_a[1], floor_b[1]), 3)
print(f"With entry speed and inertia, V a, b: {full_a[1]:.1f}, "
      f"{full_b[1]:.1f} V")
show("With entry speed and inertia, exponent",
     exponent(full_a[1], full_b[1]), 3)
show("With entry speed and inertia, self-bias", full_b[1] - full_a[1], 1, "V")
show("Floating drop (upper estimate)", floating, 1, "V")
show("Exponent with floating drop added to both",
     exponent(V_a + floating, V_b + floating), 3)
show("Debye length at edge", debye * 1e3, 3, "mm")
show("Ion plasma frequency / rf frequency", omega_pi / omega, 3)
print(f"Ion / rf current density a, b: {Ji/Ja:.3f}, {Ji/Jb:.3f}")
print(f"Electron collision coefficient: "
      f"{electron_collision_coefficient*1e6:.1e} cm3/s")
show("Bulk length", bulk_length * 100, 1, "cm")
show("Bulk voltage amplitude (area a, edge density)", bulk_voltage, 1, "V")
show("V_b with edge density 20% lower at b", V_b_thin, 1, "V")
show("Apparent exponent in that case", exponent(num_a[1], V_b_thin), 3)
show("V_b with mean free path 10% longer at b", V_b_path, 1, "V")
show("Apparent exponent for longer path", exponent(num_a[1], V_b_path), 3)
print("tests ok")
```

Running it gives:

```
Pressure: 100 mTorr
Gas temperature: 300 K
Ion collision cross-section: 1.0e-14 cm2
Ion mass: 39.95 u
Electron temperature: 3.0 eV
Edge density: 5.0e+09 cm-3
Frequency: 13.56 MHz
Rf current amplitude: 2.2 A
Areas a, b: 200, 300 cm2
Gas density: 3.219e+15 cm-3
Ion mean free path: 0.311 mm
Edge (Bohm) speed: 2.69 km/s
Ion current density: 0.2156 mA/cm2
Rf current density a, b: 11.00, 7.33 mA/cm2
Field amplitude E0 a, b: 1.458, 0.972 kV/cm
Integrals S, P, R: 1.9486, 3.1528, 4.0332
Sheath-law coefficient K: 1.6781
Current coefficient, mean voltage: 1.9417
Current coefficient, rf voltage: 1.5178
Drift speed Monte Carlo, formula: 5.982, 5.989 km/s
Sheath width a, b (formula): 5.494, 2.990 mm
Sheath width a, b (solver): 5.494, 2.990 mm
Mean voltage a, b (formula): 412.6, 149.7 V
Mean voltage a, b (solver): 412.6, 149.7 V
Rf amplitude V1 a, b (solver): 527.8, 191.5 V
Area ratio b/a: 1.50
Voltage ratio a/b (solver): 2.756
Area ratio to the power 5/2: 2.756
Self-bias of electrode a: -262.8 V
Area exponent, mean voltage: 2.5000
Area exponent, rf voltage: 2.5000
Exponent, momentum equation, short path: 2.500
Exponent, momentum equation, long path: 4.000
Width / mean free path a, b: 17.7, 9.6
Drift speed at electrode a, b: 8.35, 6.81 km/s
With entry speed, V a, b: 413.6, 150.7 V
With entry speed, exponent: 2.491
With entry speed and inertia, V a, b: 407.1, 146.6 V
With entry speed and inertia, exponent: 2.520
With entry speed and inertia, self-bias: -260.5 V
Floating drop (upper estimate): 14.0 V
Exponent with floating drop added to both: 2.361
Debye length at edge: 0.182 mm
Ion plasma frequency / rf frequency: 0.173
Ion / rf current density a, b: 0.020, 0.029
Electron collision coefficient: 1.0e-07 cm3/s
Bulk length: 4.0 cm
Bulk voltage amplitude (area a, edge density): 10.4 V
V_b with edge density 20% lower at b: 187.1 V
Apparent exponent in that case: 1.950
V_b with mean free path 10% longer at b: 157.0 V
Apparent exponent for longer path: 2.382
tests ok
```
